# Resta's Thomas-Fermi screening model and the screening radius of silicon: a numerical check

```python
"""Finite-radius Thomas-Fermi screening of a point charge in a semiconductor.

Result under test: eps = sinh(k R)/(k R), with
  eps  macroscopic electronic dielectric constant (input)
  k    Thomas-Fermi wavevector, k^2 = 4 kF/(pi a0), kF = (3 pi^2 n0)^(1/3)
  n0   mean valence-electron density
  R    radius at which the displaced electron density vanishes
Lengths are in nm and energies in eV. Potentials called 'reduced' are
in units of e/(4 pi eps0), so a bare unit charge has potential 1/r.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
KINETIC = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # eV nm^2


def gas(density):
    """Fermi wavevector, Fermi energy and Thomas-Fermi wavevector."""
    k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
    return k_fermi, KINETIC * k_fermi**2, np.sqrt(4 * k_fermi / (np.pi * BOHR))


def reduced_radius(eps):
    """Positive root x = k R of sinh(x)/x = eps."""
    return brentq(lambda x: np.sinh(x) / x - eps, 1e-6, 50, xtol=1e-13)


def local_eps(r, eps, k, radius):
    return eps * k * radius / (np.sinh(k * (radius - r)) + k * r)


def eps_of_q(q, eps, k, radius):
    tail = k**2 * np.sin(q * radius) / (eps * q * radius)
    return (k**2 + q**2) / (q**2 + tail)


# ---- silicon: rough typical inputs ----
lattice, eps_si, electrons_per_cell = 0.543, 11.7, 32
n0 = electrons_per_cell / lattice**3
kf, ef, k_tf = gas(n0)
x_si = reduced_radius(eps_si)
R = x_si / k_tf
bond = np.sqrt(3) * lattice / 4

# ---- test: screening wavevector from counting plane waves in a box ----
sphere = 45.0
box = 2 * np.pi * sphere / kf
m = np.arange(-50, 51)
m2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
upper = 2 * np.count_nonzero(m2 <= 1.1 * sphere**2)
lower = 2 * np.count_nonzero(m2 <= 0.9 * sphere**2)
states_per_ev = (upper - lower) / box**3 / (0.2 * ef)
k_counted = np.sqrt(4 * np.pi * COULOMB * states_per_ev)
assert abs(k_counted / k_tf - 1) < 0.005   # finite box


# ---- test: radial equation by finite differences ----
def radial_solution(k, radius, points=4001):
    """Solve u'' = k^2 u with u(0)=1, u(radius)=0 for u=r*(phi-phi(R))."""
    r = np.linspace(0, radius, points)
    h = r[1]
    inner = points - 2
    bands = np.ones((3, inner))
    bands[1] = -2 - (k * h)**2
    rhs = np.zeros(inner)
    rhs[0] = -1
    return r, np.concatenate(([1.0], solve_banded((1, 1), bands, rhs), [0.0]))


for x in (0.5, 2.0, x_si, 7.0):
    r, u = radial_solution(k_tf, x / k_tf)
    enclosed = 1 - k_tf**2 * simpson(r * u, x=r)
    assert abs(enclosed * np.sinh(x) / x - 1) < 1e-3

r, u = radial_solution(k_tf, R)
enclosed_si = 1 - k_tf**2 * simpson(r * u, x=r)
eps_numeric = 1 / (u + r * enclosed_si / R)
assert np.allclose(eps_numeric, local_eps(r, eps_si, k_tf, R), rtol=1e-3)
for q in (1.0, 5.0, 15.0, 40.0):
    total_charge = 1 - k_tf**2 * simpson(u * np.sin(q * r) / q, x=r)
    assert abs(total_charge * eps_of_q(q, eps_si, k_tf, R) - 1) < 1e-3

# ---- test: fixed-point iteration and small-radius limit ----
iterates = [1.0]
for _ in range(40):
    iterates.append(np.arcsinh(eps_si * iterates[-1]))
from_above = 20.0
for _ in range(40):
    from_above = np.arcsinh(eps_si * from_above)
assert abs(iterates[-1] - x_si) < 1e-9 and abs(from_above - x_si) < 1e-9
assert abs(reduced_radius(1.001)**2 / 6 / 0.001 - 1) < 1e-3


# ---- test: radius from energy minimization, no radius supplied ----
def kinetic_density(n):
    return 0.6 * KINETIC * (3 * np.pi**2 * n) ** (2 / 3) * n


def exchange_density(n):
    return -0.75 * (3 / np.pi) ** (1 / 3) * COULOMB * n ** (4 / 3)


def curvature(f, n):
    d = 1e-3 * n
    return (f(n + d) - 2 * f(n) + f(n - d)) / d**2


stiffness = curvature(kinetic_density, n0) / COULOMB
edges = np.linspace(0, 0.4, 401)
volume = 4 * np.pi / 3 * np.diff(edges**3)
mean_inverse = 1.5 * np.diff(edges**2) / np.diff(edges**3)
hessian = np.minimum.outer(mean_inverse, mean_inverse)
hessian = hessian + np.diag(stiffness / volume)
displaced = 1 - 1 / eps_si
support = np.arange(len(volume))
for _ in range(400):
    size = len(support)
    system = np.ones((size + 1, size + 1))
    system[:size, :size] = hessian[np.ix_(support, support)]
    system[size, size] = 0
    answer = np.linalg.solve(system, np.append(mean_inverse[support], displaced))
    if np.all(answer[:size] >= 0):
        break
    support = support[answer[:size] > 0]
occupation = np.zeros(len(volume))
occupation[support] = answer[:size]
multiplier = answer[size]
assert np.all(occupation >= 0)
assert np.all(hessian @ occupation - mean_inverse + multiplier > -1e-6)
R_minimum = edges[support[-1] + 1]
assert abs(R_minimum / R - 1) < 0.01       # shell width is 0.001 nm
assert abs(multiplier * eps_si * R - 1) < 0.01


# ---- neglected effect: nonlinear Thomas-Fermi response ----
def nonlinear_radius(charge, low, high):
    """Radius at which the full equation gives outer charge charge/eps."""
    def mismatch(radius):
        def slope(s, y):
            filling = max(0.0, 1 + COULOMB * y[0] / (s * ef))
            return [y[1], 4 * np.pi * n0 * s * (filling**1.5 - 1)]
        start = [0.0, -charge / (eps_si * radius)]
        run = solve_ivp(slope, (radius, 1e-6), start, rtol=1e-8, atol=1e-11)
        assert run.success
        return run.y[0, -1] / charge - 1
    return brentq(mismatch, low * R, high * R, xtol=1e-7)


R_tiny = nonlinear_radius(1e-3, 0.9, 1.1)
assert abs(R_tiny / R - 1) < 2e-3
R_plus = nonlinear_radius(1.0, 0.5, 1.0)
R_minus = nonlinear_radius(-1.0, 1.0, 1.6)
assert R_plus < R < R_minus

# ---- neglected effect: local exchange softens the electron gas ----
exchange_ratio = curvature(exchange_density, n0) / curvature(kinetic_density, n0)
assert abs(exchange_ratio * np.pi * kf * BOHR + 1) < 1e-4
R_exchange = R * np.sqrt(1 + exchange_ratio)

# ---- neglected effect: wavevector dependence of free-electron response ----
y = k_tf / (2 * kf)
lindhard = 0.5 + (1 - y**2) / (4 * y) * np.log((1 + y) / (1 - y))


def response_integrand(p):
    return p * np.log(abs((p + y) / (p - y))) / (2 * y)


lindhard_integral = (quad(response_integrand, 0, y)[0]
                     + quad(response_integrand, y, 1)[0])
assert abs(lindhard_integral - lindhard) < 1e-6

# ---- sensitivities, heat and free carriers ----
sensitivity = 1 / (x_si / np.tanh(x_si) - 1)
step = 1e-4
change = np.log(reduced_radius(eps_si * (1 + step))
                / reduced_radius(eps_si * (1 - step)))
assert abs(change / (2 * step) / sensitivity - 1) < 1e-4
R_dense = x_si / gas(2 * n0)[2]
R_dilute = x_si / gas(n0 / 2)[2]
assert abs(R_dense / R - 2 ** (-1 / 6)) < 1e-10
temperature, doping_cm3 = 300.0, 1e16
thermal = sc.k * temperature / sc.e
smearing = np.pi**2 / 12 * (thermal / ef)**2
debye = 1e9 * np.sqrt(eps_si * sc.epsilon_0 * sc.k * temperature
                      / (sc.e**2 * doping_cm3 * 1e6))

# ---- germanium comparison: rough typical inputs ----
lattice_ge, eps_ge = 0.566, 16.0
k_ge = gas(electrons_per_cell / lattice_ge**3)[2]
x_ge = reduced_radius(eps_ge)
R_ge = x_ge / k_ge

print(f"Si lattice constant (rough input) = {lattice:.3f} nm")
print(f"Si dielectric constant (rough input) = {eps_si:.1f}")
print(f"Si valence electrons per cubic cell = {electrons_per_cell}")
print(f"Si valence density n0 = {n0:.1f} nm^-3")
print(f"Si Fermi wavevector kF = {kf:.2f} nm^-1")
print(f"Si Fermi energy = {ef:.2f} eV")
print(f"Si Thomas-Fermi wavevector k = {k_tf:.2f} nm^-1")
print(f"k from counting states = {k_counted:.2f} nm^-1")
print(f"Si screening length 1/k = {1 / k_tf:.4f} nm")
print("iterates of kR:", " ".join(f"{v:.4f}" for v in iterates[:8]))
print(f"Si kR = {x_si:.4f}")
print(f"Si screening radius R = {R:.4f} nm = {R / BOHR:.3f} bohr")
print(f"R from energy minimization = {R_minimum:.3f} nm")
print(f"Si bond length = {bond:.4f} nm; R/bond = {R / bond:.3f}")
print(f"displaced electrons for charge +e = {displaced:.4f}")
print(f"enclosed charge at R, radial solution = {enclosed_si:.5f} e")
print(f"1/eps = {1 / eps_si:.5f}")
print(f"mean valence electrons inside R = {4 * np.pi / 3 * n0 * R**3:.2f}")
print("r (nm), local eps, electron energy near +e (eV):")
for distance in (0.05, 0.10, 0.15, 0.20, R):
    value = local_eps(distance, eps_si, k_tf, R)
    print(f"  {distance:.4f}  {value:.3f}  {-COULOMB / (value * distance):.3f}")
print("cubic supercell edge (nm), model eps at q = 2 pi/edge:")
for repeat in (1, 2, 3, 4):
    edge = repeat * lattice
    print(f"  {edge:.3f}  {eps_of_q(2 * np.pi / edge, eps_si, k_tf, R):.3f}")
print(f"d ln R / d ln eps = {sensitivity:.3f}")
print(f"R, nonlinear, charge +0.001 e = {R_tiny:.4f} nm")
print(f"R, nonlinear, charge +e = {R_plus:.4f} nm ({100*(R_plus/R-1):+.1f} %)")
print(f"R, nonlinear, charge -e = {R_minus:.4f} nm ({100*(R_minus/R-1):+.1f} %)")
print(f"exchange/kinetic stiffness ratio = {exchange_ratio:.3f}")
print(f"R with local exchange = {R_exchange:.4f} nm "
      f"({100 * (R_exchange / R - 1):+.1f} %)")
print(f"k/(2 kF) = {y:.3f}")
print(f"Lindhard/Thomas-Fermi response at q = k: {lindhard:.3f}")
print(f"R at doubled density = {R_dense:.4f} nm")
print(f"R at halved density = {R_dilute:.4f} nm")
print(f"temperature = {temperature:.0f} K; kT = {thermal:.4f} eV")
print(f"relative change of k^2 from thermal smearing alone, size = {smearing:.1e}")
print(f"free-carrier density = {doping_cm3:.0e} cm^-3")
print(f"free-carrier Debye length = {debye:.1f} nm")
print(f"Ge inputs (rough): {lattice_ge:.3f} nm, eps = {eps_ge:.1f}")
print(f"Ge k = {k_ge:.2f} nm^-1; kR = {x_ge:.4f}")
print(f"Ge R = {R_ge:.4f} nm; R/bond = {R_ge / (np.sqrt(3)*lattice_ge/4):.3f}")
print("checks complete")
```

Output:

```
Si lattice constant (rough input) = 0.543 nm
Si dielectric constant (rough input) = 11.7
Si valence electrons per cubic cell = 32
Si valence density n0 = 199.9 nm^-3
Si Fermi wavevector kF = 18.09 nm^-1
Si Fermi energy = 12.47 eV
Si Thomas-Fermi wavevector k = 20.86 nm^-1
k from counting states = 20.87 nm^-1
Si screening length 1/k = 0.0479 nm
iterates of kR: 1.0000 3.1546 4.3018 4.6119 4.6815 4.6964 4.6996 4.7003
Si kR = 4.7005
Si screening radius R = 0.2253 nm = 4.258 bohr
R from energy minimization = 0.225 nm
Si bond length = 0.2351 nm; R/bond = 0.958
displaced electrons for charge +e = 0.9145
enclosed charge at R, radial solution = 0.08547 e
1/eps = 0.08547
mean valence electrons inside R = 9.58
r (nm), local eps, electron energy near +e (eV):
  0.0500  2.694  -10.688
  0.1000  6.194  -2.325
  0.1500  10.125  -0.948
  0.2000  11.638  -0.619
  0.2253  11.700  -0.546
cubic supercell edge (nm), model eps at q = 2 pi/edge:
  0.543  4.032
  1.086  7.684
  1.629  9.462
  2.172  10.319
d ln R / d ln eps = 0.270
R, nonlinear, charge +0.001 e = 0.2253 nm
R, nonlinear, charge +e = 0.2137 nm (-5.2 %)
R, nonlinear, charge -e = 0.2441 nm (+8.3 %)
exchange/kinetic stiffness ratio = -0.333
R with local exchange = 0.1841 nm (-18.3 %)
k/(2 kF) = 0.577
Lindhard/Thomas-Fermi response at q = k: 0.880
R at doubled density = 0.2007 nm
R at halved density = 0.2529 nm
temperature = 300 K; kT = 0.0259 eV
relative change of k^2 from thermal smearing alone, size = 3.5e-06
free-carrier density = 1e+16 cm^-3
free-carrier Debye length = 40.9 nm
Ge inputs (rough): 0.566 nm, eps = 16.0
Ge k = 20.43 nm^-1; kR = 5.0938
Ge R = 0.2493 nm; R/bond = 1.017
checks complete
```
